\section*{The Fröhlich constant and polaron shift of an electron in GaAs}

\section*{Question}

I am stuck on an exercise about electron--phonon coupling. For a conduction electron in GaAs it gives the band mass $0.067$ (in electron masses), the dielectric constants $10.9$ and $12.9$, and the longitudinal optical (LO) phonon energy $36$~meV. I am to compute the Fröhlich constant $\alpha$, which should come out near $0.07$, and then the polaron shift.

I can find formulas for $\alpha$, but I do not understand them. Why does the difference of the \emph{inverse} dielectric constants appear, and not just one of the constants? What happens to the factors of two in Rydberg atomic units? Is the shift up or down, and relative to what? Finally, how do I know that a perturbative formula may be used here?

\section*{Answer}

The difference of inverses measures how much the \emph{ions} add to the screening of the electron's charge. Once that is expressed as a coupling to phonons, second-order perturbation theory gives the shift, and $\alpha$ appears as the ratio of the shift to the phonon energy.

\subsection*{Model and units}

Take one electron near the minimum of an isotropic parabolic band, at zero temperature, in a crystal with a single LO branch whose energy $\omega$ does not depend on wave vector. The crystal is treated as a continuum. In Rydberg atomic units
\begin{equation}
\hbar=1,\qquad m_e=\tfrac12,\qquad e^2=2,
\end{equation}
where $e^2$ stands for the SI combination $e^2/(4\pi\varepsilon_{\rm vac})$. Let $m^*$ be the band mass as a multiple of $m_e$. The mass in these units is then $m^*/2$, and the kinetic energy is
\begin{equation}
\frac{k^2}{2(m^*/2)}=\frac{k^2}{m^*}.
\end{equation}
The Coulomb energy $e^2/r=2/r$ has the Fourier transform $4\pi e^2/q^2=8\pi/q^2$. These are the two places where the choice of units brings in factors of two.

\subsection*{Why the inverse dielectric constants are subtracted}

Let $\varepsilon_\infty=10.9$ be the dielectric constant with the ions held fixed, and $\varepsilon_0=12.9$ the static one with the ions free to relax. The larger value belongs to relaxed ions because their displacement adds to the screening.

First hold the electron at one point. In a linear medium with dielectric constant $\varepsilon$, the electrostatic energy of a charge is half the charge times its own potential. For a crystal of volume $V$ this is
\begin{equation}
U(\varepsilon)=\frac12\,\frac1V\sum_{\mathbf q}\frac{8\pi}{\varepsilon q^2}.
\end{equation}
When the ions relax, $\varepsilon$ changes from $\varepsilon_\infty$ to $\varepsilon_0$ and the energy falls by
\begin{equation}
U(\varepsilon_\infty)-U(\varepsilon_0)=\sum_{\mathbf q}\frac{4\pi\Delta}{Vq^2},
\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.
\label{eq:static}
\end{equation}
The electronic screening is present before and after the relaxation, so the energy with electronic screening alone, $U(\varepsilon_\infty)$, is the reference from which the fall is measured. It does not drop out of the result: $\Delta=(\varepsilon_0-\varepsilon_\infty)/(\varepsilon_0\varepsilon_\infty)$, so for a given ionic contribution $\varepsilon_0-\varepsilon_\infty$ a larger $\varepsilon_\infty$ makes $\Delta$ smaller. Energies are proportional to $1/\varepsilon$, which is why inverses appear. For a point charge the full sum diverges at large $q$, but we need only its individual terms: in a uniform linear medium each Fourier component of the charge is screened separately.

\subsection*{The strength of the coupling}

Now describe the same relaxation with phonons. For an electron at position $\mathbf r$,
\begin{equation}
H_{\rm ph}+H_{\rm int}=\sum_{\mathbf q}\left[\omega b_{\mathbf q}^\dagger b_{\mathbf q}
+g_q\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}
+b_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right)\right],
\end{equation}
with $g_q$ real and dependent only on $|\mathbf q|$. The zero-point energy is left out because it is the same with and without the electron. While $\mathbf r$ is fixed, the phase can be absorbed in $B_{\mathbf q}=b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, which obeys the same commutation rules. Completing the square gives
\begin{equation}
\omega B^\dagger B+g(B+B^\dagger)
=\omega\left(B^\dagger+\frac g\omega\right)\left(B+\frac g\omega\right)-\frac{g^2}{\omega}.
\end{equation}
The first term on the right is the energy of a displaced oscillator, with lowest value zero. Each mode therefore lowers the energy by $g_q^2/\omega$. This must equal the corresponding term of Eq.~\eqref{eq:static}:
\begin{equation}
\frac{g_q^2}{\omega}=\frac{4\pi\Delta}{Vq^2}
\quad\Longrightarrow\quad
g_q^2=\frac{4\pi\omega\Delta}{Vq^2}.
\label{eq:g}
\end{equation}
If the ions contributed no screening, then $\varepsilon_0=\varepsilon_\infty$, $\Delta=0$, and this coupling would vanish.

\subsection*{The shift of a moving electron}

A real band electron is not pinned, and it recoils when it emits a phonon. Start from the electron at $\mathbf k=0$ with no phonons, and measure energy from the band minimum for fixed ions. The interaction changes the phonon number by one, so its expectation value in this state is zero and there is no first-order shift.

In second order the electron emits a phonon $\mathbf q$ and acquires the wave vector $-\mathbf q$. The intermediate state lies higher by $\omega+q^2/m^*$, so
\begin{equation}
\delta E=-\sum_{\mathbf q}\frac{g_q^2}{\omega+q^2/m^*}.
\end{equation}
Every term is negative: the shift is downward. Replace the sum by $V\int d^3q/(2\pi)^3$ and use $d^3q\to4\pi q^2\,dq$:
\begin{align}
\delta E
&=-\frac{V}{8\pi^3}\int_0^\infty 4\pi q^2\,
\frac{4\pi\omega\Delta}{Vq^2}\,\frac{dq}{\omega+q^2/m^*}\nonumber\\
&=-\frac{2}{\pi}\,\omega\Delta\int_0^\infty\frac{dq}{\omega+q^2/m^*}.
\label{eq:radial}
\end{align}
The factor $q^2$ of the volume element has cancelled the $1/q^2$ of the coupling. Set $q=\sqrt{m^*\omega}\,s$, so that the denominator becomes $\omega(1+s^2)$:
\begin{equation}
\int_0^\infty\frac{dq}{\omega+q^2/m^*}
=\frac{\sqrt{m^*\omega}}{\omega}\int_0^\infty\frac{ds}{1+s^2}
=\frac{\pi}{2}\sqrt{\frac{m^*}{\omega}}.
\end{equation}
Therefore
\begin{equation}
\boxed{\;\delta E=-\alpha\omega,\qquad
\alpha=\Delta\sqrt{\frac{m^*}{\omega}}\;}
\label{eq:alpha}
\end{equation}
with $\omega$ in rydbergs in the formula for $\alpha$.

\subsection*{The same constant in SI units}

To see where the factors of two go, repeat the calculation with $C=e^2/(4\pi\varepsilon_{\rm vac})$, band mass $m$ in kilograms and phonon energy $E$ in joules. The Coulomb transform is $4\pi C/q^2$, so Eq.~\eqref{eq:g} becomes $g_q^2=2\pi CE\Delta/(Vq^2)$. The recoil energy is $\hbar^2q^2/(2m)$, and
\begin{align}
\delta E&=-\frac{CE\Delta}{\pi}\int_0^\infty\frac{dq}{E+\hbar^2q^2/(2m)}
=-\frac{CE\Delta}{\pi}\,\frac{\pi}{2\hbar}\sqrt{\frac{2m}{E}}\nonumber\\
&=-E\left[\frac{e^2}{4\pi\varepsilon_{\rm vac}\hbar}\,\Delta\sqrt{\frac{m}{2E}}\right].
\end{align}
The bracket is $\alpha$. Inserting $C=2$, $\hbar=1$, $m=m^*/2$ and $E=\omega$ gives $2\Delta\sqrt{m^*/(4\omega)}=\Delta\sqrt{m^*/\omega}$, in agreement with Eq.~\eqref{eq:alpha}.

\subsection*{Numbers for your exercise}

The dielectric difference is
\begin{equation}
\Delta=\frac1{10.9}-\frac1{12.9}=0.091743-0.077519=0.014224.
\end{equation}
With $1~\text{Ry}=13605.69$~meV, the phonon energy is
\begin{equation}
\omega=\frac{36.0}{13605.69}~\text{Ry}=0.0026460~\text{Ry}.
\end{equation}
Hence
\begin{equation}
\sqrt{\frac{m^*}{\omega}}=\sqrt{\frac{0.067}{0.0026460}}=\sqrt{25.32}=5.032,
\end{equation}
\begin{equation}
\alpha=0.014224\times5.032=0.0716\approx0.07.
\end{equation}
The polaron shift is
\begin{equation}
\delta E=-0.0716\times0.0026460~\text{Ry}
=-1.89\times10^{-4}~\text{Ry}\approx-2.6~\text{meV}.
\end{equation}
It is measured from the conduction-band minimum calculated with fixed ions. It is not the change of the band gap, since that would also require the shift of the valence band.

Keep enough digits in the two inverses, because they nearly cancel. If $\varepsilon_0$ were $13.0$ instead of $12.9$, a change of less than one per cent, $\alpha$ would become $0.0746$, which is $4.2$ per cent larger. The dielectric data therefore do not justify quoting $\alpha$ to many figures.

\subsection*{May perturbation theory be used?}

A useful measure is the mean number of phonons that accompany the electron. In first order, the amplitude of the state with one phonon $\mathbf q$ is $-g_q/(\omega+q^2/m^*)$. Squaring and summing, with the same angular and volume factors as in Eq.~\eqref{eq:radial}, gives to leading order
\begin{align}
N&=\sum_{\mathbf q}\frac{g_q^2}{(\omega+q^2/m^*)^2}
=\frac2\pi\,\omega\Delta\,\frac{\sqrt{m^*\omega}}{\omega^2}
\int_0^\infty\frac{ds}{(1+s^2)^2}\nonumber\\
&=\frac2\pi\,\alpha\,\frac\pi4=\frac\alpha2.
\end{align}
The integral is $\pi/4$, because $s=\tan\theta$ turns it into $\int_0^{\pi/2}\cos^2\theta\,d\theta$. Here $N=0.036$, so the electron is mostly in its phonon-free state and weak coupling is a reasonable description. The terms omitted from the energy start at order $\alpha^2$, since odd powers of $g_q$ cannot return the system to the state without phonons.

The formula should not be pushed to a very soft phonon. If $\omega\to0$ at fixed $\Delta$ and $m^*$, then $\alpha$ grows without limit and the expansion loses its justification, even though the leading-order shift (second order in $g_q$, first order in $\alpha$) $-\Delta\sqrt{m^*\omega}$ tends to zero.

\subsection*{May the crystal be treated as a continuum?}

The integral in Eq.~\eqref{eq:radial} runs to infinite $q$, where a continuum has no meaning for a crystal. What matters is how much of the shift comes from there. The natural length is
\begin{equation}
r_p=\frac1{\sqrt{m^*\omega}}=75~\text{bohr}.
\end{equation}
If the integral is stopped at $q=Q$, the upper limit of the variable $s$ is $Qr_p$, and the fraction of the shift obtained is
\begin{equation}
\frac{2}{\pi}\int_0^{Qr_p}\frac{ds}{1+s^2}=\frac2\pi\arctan(Qr_p).
\end{equation}
This reaches $90$ per cent at $Q=\tan(0.45\pi)/r_p=0.084~\text{bohr}^{-1}$, which corresponds to a wavelength $2\pi/Q$ of about $75$~bohr. (That this nearly equals $r_p$ is an accident of choosing $90$ per cent: $\tan(0.45\pi)$ happens to be close to $2\pi$.) Neighbouring atoms in a solid are only several bohr apart, so most of the shift comes from waves that do not resolve individual atoms.

\subsection*{The coupling also makes the electron heavier}

For an electron with small wave vector $\mathbf k$, emission leaves it with $\mathbf k-\mathbf q$. Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. The energy denominator is
\begin{equation}
\omega+\frac{|\mathbf k-\mathbf q|^2-k^2}{m^*}=D-\eta,
\qquad D=\omega+\frac{q^2}{m^*},\quad \eta=\frac{2kq\mu}{m^*}.
\end{equation}
Expand $1/(D-\eta)=1/D+\eta/D^2+\eta^2/D^3+\dots$. The linear term averages to zero over angles. Since $\langle\mu^2\rangle=1/3$, the quadratic one contains $\langle\eta^2\rangle=4k^2q^2/(3m^{*2})$. The $k$-dependent part of the shift is thus
\begin{align}
\delta E(k)-\delta E(0)
&=-\frac2\pi\,\omega\Delta\,\frac{4k^2}{3m^{*2}}
\int_0^\infty\frac{q^2\,dq}{D^3}\nonumber\\
&=-\frac2\pi\,\omega\Delta\,\frac{4k^2}{3m^{*2}}\,
\frac{(m^*\omega)^{3/2}}{\omega^3}\int_0^\infty\frac{s^2\,ds}{(1+s^2)^3}.
\end{align}
With $s=\tan\theta$ the last integral is $\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\pi/16$. The numerical factors combine to $\frac2\pi\cdot\frac43\cdot\frac\pi{16}=\frac16$, and the remaining powers to $\Delta\,k^2/\sqrt{m^*\omega}=\alpha k^2/m^*$. Adding the band energy,
\begin{equation}
E(k)\approx-\alpha\omega+\frac{k^2}{m^*}\left(1-\frac\alpha6\right),
\qquad
m_{\rm pol}=\frac{m^*}{1-\alpha/6}.
\end{equation}
To the order calculated, this is the same as $m^*(1+\alpha/6)$. For your data $\alpha/6=0.012$, so the mass rises by about $1.2$ per cent, from $0.067$ to $0.068$ electron masses. This takes $0.067$ to be the mass for fixed ions, as the exercise does. A mass measured by cyclotron resonance at a frequency well below that of the LO phonon already contains the rise and must not be corrected again.

The expansion requires $k^2/m^*\ll\omega$. The smallest denominator, found at $q=k$ and $\mu=1$, is $\omega-k^2/m^*$. It vanishes when the kinetic energy equals the phonon energy. From there on the electron can really emit an LO phonon, and a small energy shift no longer describes all that happens.

\subsection*{What the result leaves out}

The value $-2.6$~meV is the leading-order shift from this one long-range coupling. It contains no contribution from other phonons and no correction for a band that is not parabolic. Such a correction concerns the large wave vectors: at $q=0.084~\text{bohr}^{-1}$ the recoil energy $q^2/m^*$ is already about $1.4$~eV, and the conduction band of GaAs departs from a parabola well below that energy (its higher valleys begin about $0.3$~eV above the minimum). A recoil of $0.3$~eV corresponds to $Qr_p=\sqrt{300/36}=2.9$, so the fraction $1-\frac2\pi\arctan(2.9)$, about one fifth of the shift, comes from larger recoil energies and is only an estimate. The value also assumes that the thermal energy is small compared with $36$~meV. This holds at the temperature of liquid nitrogen (about $7$~meV) but not at room temperature (about $26$~meV). At higher temperature phonons are already present, and their absorption and stimulated emission must be added to the sum. The numerical check evaluates the momentum integrals directly, with a coupling strength found independently from the LO pole of the inverse dielectric function, and reproduces the shift, the mass and the phonon number.

\section*{Computed results}
\begin{verbatim}
band mass                          0.067 electron masses
dielectric constant, fixed ions    10.9 (no unit)
dielectric constant, static        12.9 (no unit)
LO phonon energy                   36.0 meV
one rydberg                        13605.69 meV
LO phonon energy                   0.0026460 Ry
1/eps_inf                          0.091743 (no unit)
1/eps_static                       0.077519 (no unit)
difference delta                   0.014224 (no unit)
mass/omega                         25.322 1/Ry
sqrt(mass/omega)                   5.0321 Ry^(-1/2)
alpha, Rydberg formula             0.07157 (no unit)
alpha, SI formula                  0.07157 (no unit)
polaron shift, formula             -1.8938e-04 Ry
polaron shift, momentum integral   -1.8938e-04 Ry
polaron shift, formula             -2.577 meV
alpha/6                            0.01193 (no unit)
polaron mass, formula              0.06781 electron masses
polaron mass, numerical curvature  0.06781 electron masses
mean phonon number, formula        0.0358 (no unit)
mean phonon number, integral       0.0358 (no unit)
polaron length r_p                 75.11 bohr
90 percent of shift from q below   0.0841 1/bohr
wavelength at that q               74.7 bohr
changed static constant            13.0 (no unit)
alpha with changed constant        0.07458 (no unit)
relative change of alpha           4.2 percent
\end{verbatim}
